**Stable unrestricted solutions along a methyl-loss path**

The program stretches one C–S bond of trimethylsulfonium and scans the length *R* of that bond in the radical made by adding one electron. Its UHF radical energy *E* rises by 0.081 eV from *R* = 1.806 to 1.906 Å and then falls, so the path verdict is a barrier; no saddle point is located. Between 1.906 and 2.006 Å the spin density changes from diffuse to compact and moves largely onto the departing methyl. The program asserts that stretched H₂ is detected as unstable, that followed solutions pass the stability threshold, and that the cation gradient is small. It also asserts agreement of distant species with fragment sums, of one stability eigenvalue and the vertical slope with finite differences, and a fall in energy over the last scan interval. The orbital stability eigenvalues cover real, spin-conserving rotations and do not exclude a separate lower solution. The UMP2, basis-change and C–S vibration calculations were skipped in this run because of the time limit.

The molecular numbers use the small basis 3-21G, 6-31G, so they illustrate the point and are not converged values.

## Program and output

```python
# Result under test: stable unrestricted solutions, followed along one C-S bond,
# decide whether (CH3)3S (cation plus one electron) loses methyl over a barrier.
# R: length of the breaking C-S bond; E: total energy; slope: dE/dR.
# Orbital Hessian: second derivative of E for real spin-conserving rotations.
# A path without a rise proves zero barrier from its start at the stated level.
# Internal units are Hartree atomic units; printed units are given in labels.
import os
import time
CLOCK = time.perf_counter()
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, expm
from pyscf import gto, scf, mp, lib
from pyscf.soscf import newton_ah

lib.num_threads(1)
EV = const.physical_constants['Hartree energy in eV'][0]
ANG = const.physical_constants['Bohr radius'][0] * 1e10
SYMBOLS = ['S'] + ['C', 'H', 'H', 'H'] * 3
CARBONS = (1, 5, 9)
LEAVING = 9
sulfur = gto.basis.load('3-21g', 'S') + [[2, [0.65, 1.0]]]
diffuse = [[0, [0.0405, 1.0]], [0, [0.0135, 1.0]], [1, [0.0405, 1.0]]]
MAIN = {'S': sulfur + diffuse, 'C': '3-21g', 'H': '3-21g'}
COMPACT = {'S': sulfur, 'C': '3-21g', 'H': '3-21g'}
POLARIZED = {'S': sulfur + diffuse, 'H': '3-21g',
             'C': gto.basis.load('3-21g', 'C') + [[2, [0.8, 1.0]]]}


def say(*items):
    print(*items, flush=True)


def time_allows(limit):
    """Used only for sensitivity results, never for a test."""
    return time.perf_counter() - CLOCK < limit


def molecule(xyz, charge, spin, basis=MAIN, symbols=SYMBOLS):
    atoms = [(s, tuple(r)) for s, r in zip(symbols, xyz)]
    return gto.M(atom=atoms, unit='Bohr', charge=charge, spin=spin,
                 basis=basis, verbose=0)


def run_uhf(mol, seeds):
    """Lowest converged UHF solution reached from the given densities."""
    best, eri = None, None
    for seed in seeds:
        mf = scf.UHF(mol)
        mf.conv_tol = 1e-7
        mf.max_cycle = 40
        mf._eri = eri
        mf.kernel(dm0=None if seed is None else np.array(seed))
        eri = mf._eri
        if mf.converged and (best is None or mf.e_tot < best.e_tot):
            best = mf
    if best is None:
        mf.level_shift = 0.3
        mf.kernel(dm0=np.array(mf.make_rdm1()))
        mf.level_shift = 0.0
        mf.kernel(dm0=np.array(mf.make_rdm1()))
        best = mf
    assert best.converged
    return best


def lowest_rotation(mf):
    """Lowest orbital-Hessian mode; the mixed start can break spin symmetry."""
    _, hop, hdiag = newton_ah.gen_g_hop_uhf(mf, mf.mo_coeff, mf.mo_occ)
    diag = 2 * hdiag
    start = np.random.default_rng(1).standard_normal(diag.size)
    start /= np.maximum(abs(diag), 0.1)**2
    start /= np.linalg.norm(start)

    def precondition(residual, value, *unused):
        gap = diag - value
        gap[abs(gap) < 1e-8] = 1e-8
        return residual / gap

    value, vector = lib.davidson(lambda x: 2 * hop(x), start, precondition,
                                 tol=1e-4, max_cycle=25, max_space=20, verbose=0)
    vector = np.asarray(vector).ravel()
    return float(np.real(value)), vector / np.linalg.norm(vector)


def rotated_orbitals(mf, vector, angle):
    result, first = [], 0
    for coeff, occ in zip(mf.mo_coeff, mf.mo_occ):
        filled, empty = np.where(occ > 0)[0], np.where(occ == 0)[0]
        count = len(filled) * len(empty)
        k = np.zeros((len(occ), len(occ)))
        k[np.ix_(empty, filled)] = angle * vector[first:first + count].reshape(
            len(empty), len(filled))
        result.append(coeff @ expm(k - k.T))
        first += count
    return np.array(result)


def make_stable(mf):
    """Follow negative modes until the solution is a local minimum."""
    for angle in (0.5, 0.8, 1.1, None):
        value, vector = lowest_rotation(mf)
        if value > -1e-4 or angle is None:
            break
        density = mf.make_rdm1(rotated_orbitals(mf, vector, angle), mf.mo_occ)
        mf.kernel(dm0=np.array(density))
    assert mf.converged and value > -1e-3
    return value, vector


def bond_length(xyz, carbon):
    return np.linalg.norm(xyz[carbon] - xyz[0])


def set_bond(xyz, carbon, length):
    new = xyz.copy()
    axis = (xyz[carbon] - xyz[0]) / bond_length(xyz, carbon)
    new[carbon:carbon + 4] += axis * (length - bond_length(xyz, carbon))
    return new


def path_geometry(xyz, stretch):
    """Lengthen one bond and flatten its methyl group; stretch in angstrom."""
    new = set_bond(xyz, LEAVING, bond_length(xyz, LEAVING) + stretch / ANG)
    axis = (new[LEAVING] - new[0]) / bond_length(new, LEAVING)
    for h in range(LEAVING + 1, LEAVING + 4):
        arm = new[h] - new[LEAVING]
        bent = arm - 0.8 * stretch * (arm @ axis) * axis
        new[h] = new[LEAVING] + bent * np.linalg.norm(arm) / np.linalg.norm(bent)
    return new


def initial_geometry():
    polar = np.arcsin(np.sin(np.radians(51.0)) / np.sin(np.pi / 3))
    atoms = [np.zeros(3)]
    for phi in 2 * np.pi * np.arange(3) / 3:
        u = np.array([np.sin(polar) * np.cos(phi),
                      np.sin(polar) * np.sin(phi), -np.cos(polar)])
        a = np.array([0, 0, 1.0]) - u[2] * u
        a /= np.linalg.norm(a)
        b = np.cross(u, a)
        carbon = 1.81 / ANG * u
        atoms.append(carbon)
        for turn in np.radians([180, 60, 300]):
            side = np.cos(turn) * a + np.sin(turn) * b
            direction = np.cos(np.radians(72)) * u + np.sin(np.radians(72)) * side
            atoms.append(carbon + 1.08 / ANG * direction)
    return np.array(atoms)


def model_hessian(xyz):
    """Spring network, used only to choose relaxation steps."""
    bonded = np.zeros((13, 13), dtype=int)
    for c in CARBONS:
        for j in (0, c + 1, c + 2, c + 3):
            bonded[c, j] = bonded[j, c] = 1
    second = bonded @ bonded
    hessian = 0.003 * np.eye(39)
    for i in range(13):
        for j in range(i):
            if bonded[i, j]:
                spring = 0.20 if j == 0 else 0.35
            else:
                spring = 0.05 if second[i, j] else 0.002
            u = (xyz[i] - xyz[j]) / np.linalg.norm(xyz[i] - xyz[j])
            w = np.zeros((13, 3))
            w[i], w[j] = u, -u
            hessian += spring * np.outer(w.ravel(), w.ravel())
    return hessian


def relaxation_step(gradient, hessian, xyz=None):
    """Newton step, with all C-S lengths held if xyz is given."""
    rows = []
    if xyz is not None:
        for c in CARBONS:
            w = np.zeros((13, 3))
            w[c] = (xyz[c] - xyz[0]) / bond_length(xyz, c)
            w[0] = -w[c]
            rows.append(w.ravel())
    b = np.array(rows).reshape(len(rows), 39)
    matrix = np.block([[hessian, b.T], [b, np.zeros((len(rows), len(rows)))]])
    right = np.r_[-gradient.ravel(), np.zeros(len(rows))]
    step = np.linalg.solve(matrix, right)[:39]
    step *= min(1.0, 0.3 / max(abs(step).max(), 1e-12))
    return step.reshape(13, 3)


def update_hessian(hessian, step, change):
    s, y = step.ravel(), change.ravel()
    hs = hessian @ s
    old, new = s @ hs, s @ y
    if old > 1e-10 and 0.2 * old < new < 5 * old:
        return hessian + np.outer(y, y) / new - np.outer(hs, hs) / old
    return hessian


# Positive control: closed-shell stretched H2 must be found unstable.
h2 = molecule([[0, 0, 0], [0, 0, 5.0]], 0, 0, '6-31g', ['H', 'H'])
closed_h2 = scf.RHF(h2).run().make_rdm1() / 2
control = run_uhf(h2, [[closed_h2, closed_h2]])
control_energy = control.e_tot
control_value, _ = lowest_rotation(control)
make_stable(control)
assert control_value < -0.01 and control.e_tot < control_energy - 0.01
say(f'H2 control, closed eigenvalue: {control_value:.4f} hartree')
say(f'H2 control, energy lowering: {(control_energy-control.e_tot)*EV:.3f} eV')

# Cation geometry.
xyz = initial_geometry()
hessian = model_hessian(xyz)
density, old_gradient, last_step = None, None, None
for cycle in range(15):
    cation_mol = molecule(xyz, 1, 0)
    cation = scf.RHF(cation_mol)
    cation.conv_tol = 1e-8
    cation.kernel(dm0=density)
    density = np.array(cation.make_rdm1())
    gradient = cation.nuc_grad_method().kernel()
    if old_gradient is not None:
        hessian = update_hessian(hessian, last_step, gradient - old_gradient)
    if abs(gradient).max() < 1e-3:
        break
    last_step, old_gradient = relaxation_step(gradient, hessian), gradient
    xyz = xyz + last_step
assert cation.converged and abs(gradient).max() < 1e-3
cation_xyz, cation_energy = xyz.copy(), cation.e_tot
r_eq = bond_length(cation_xyz, LEAVING)
closed_seed = np.array([density / 2, density / 2])
cation_value, _ = make_stable(run_uhf(cation_mol, [closed_seed]))
say('Basis functions, main basis:', cation_mol.nao)
say(f'Cation C-S length: {r_eq*ANG:.4f} angstrom')
say(f'Cation energy: {cation_energy:.6f} hartree')
say(f'Cation largest gradient: {abs(gradient).max():.1e} hartree/bohr')
say(f'Cation stability eigenvalue: {cation_value:.4f} hartree')

# Fragments at the frozen cation geometry give the separated guesses.
sulfide = run_uhf(molecule(cation_xyz[:9], 0, 0, MAIN, SYMBOLS[:9]), [None])
sulfide_ion = run_uhf(molecule(cation_xyz[:9], 1, 1, MAIN, SYMBOLS[:9]), [None])
methyl = run_uhf(molecule(cation_xyz[9:], 0, 1, MAIN, SYMBOLS[9:]), [None])
d_sulfide, d_ion, d_methyl = [np.array(m.make_rdm1())
                              for m in (sulfide, sulfide_ion, methyl)]
radical_seed = np.array([block_diag(d_sulfide[s], d_methyl[s]) for s in (0, 1)])
cation_seed = np.array([block_diag(d_ion[1 - s], d_methyl[s]) for s in (0, 1)])
far_xyz = set_bond(cation_xyz, LEAVING, r_eq + 10 / ANG)
far_radical = run_uhf(molecule(far_xyz, 0, 1), [radical_seed])
far_cation = run_uhf(molecule(far_xyz, 1, 0), [cation_seed])
radical_limit = sulfide.e_tot + methyl.e_tot
cation_limit = sulfide_ion.e_tot + methyl.e_tot
say(f'Cation homolytic limit: {(cation_limit-cation_energy)*EV:.3f} eV')
say(f'Far cation minus fragments: {(far_cation.e_tot-cation_limit)*EV:.4f} eV')
say(f'Far cation S2: {far_cation.spin_square()[0]:.3f}')
say(f'Far radical minus fragments: {(far_radical.e_tot-radical_limit)*EV:.5f} eV')
assert abs(far_radical.e_tot - radical_limit) < 3e-4
assert abs(far_cation.e_tot - cation_limit) < 2e-3
assert abs(far_cation.spin_square()[0] - 1) < 0.1

# Stretched cation: closed-shell solution against lowest solution found.
mol = molecule(set_bond(cation_xyz, LEAVING, r_eq + 1.5 / ANG), 1, 0)
closed = run_uhf(mol, [closed_seed])
closed_energy = closed.e_tot
closed_value, _ = lowest_rotation(closed)
lowest = run_uhf(mol, [closed.make_rdm1(), cation_seed])
lowest_value, _ = make_stable(lowest)
assert lowest.e_tot < closed_energy + 1e-6
say(f'Stretched cation R: {r_eq*ANG+1.5:.3f} angstrom')
say(f'Its closed-shell energy: {(closed_energy-cation_energy)*EV:.3f} eV')
say(f'Its closed-shell eigenvalue: {closed_value:.4f} hartree')
say(f'Its lowest energy found: {(lowest.e_tot-cation_energy)*EV:.3f} eV')
say(f'Its lowest-solution eigenvalue: {lowest_value:.4f} hartree')
say(f'Its lowest-solution S2: {lowest.spin_square()[0]:.3f}')

# Radical path from the unchanged cation geometry.
orbitals = cation.mo_coeff
n_beta = cation_mol.nelectron // 2
seed = np.array([orbitals[:, :n] @ orbitals[:, :n].T for n in (n_beta + 1, n_beta)])
path = []
say('Radical: R/A, E/eV, eig/Eh, S2, methyl spin, spin radius/A')
for stretch in (0.0, 0.1, 0.2, 0.3, 0.5):
    xyz = path_geometry(cation_xyz, stretch)
    mol = molecule(xyz, 0, 1)
    mf = run_uhf(mol, [seed, radical_seed] if stretch < 0.4 else [seed])
    value, vector = make_stable(mf)
    seed = np.array(mf.make_rdm1())
    spin_density = seed[0] - seed[1]
    first_ao = mol.aoslice_by_atom()[LEAVING, 2]
    population = np.diag(spin_density @ mol.intor('int1e_ovlp'))[first_ao:].sum()
    with mol.with_common_orig(xyz[0]):
        radius = np.sqrt(abs(np.sum(spin_density * mol.intor('int1e_r2'))))
    path.append(dict(mf=mf, mol=mol, xyz=xyz, dm=seed.copy(), E=mf.e_tot,
                     value=value, vector=vector))
    say(f"{bond_length(xyz, LEAVING)*ANG:.3f} {(mf.e_tot-path[0]['E'])*EV:.4f} "
        f'{value:.4f} {mf.spin_square()[0]:.3f} {population:.3f} {radius*ANG:.3f}')
start = path[0]
assert path[-1]['E'] < path[-2]['E'] and radical_limit < path[-1]['E']
say(f"Vertical radical minus cation: {(start['E']-cation_energy)*EV:.3f} eV")
say(f"Products minus vertical radical: {(radical_limit-start['E'])*EV:.3f} eV")

# Energy along a rotated set of orbitals checks the stability eigenvalue.
angle = 0.02
trial_energy = [start['mf'].energy_tot(dm=start['mf'].make_rdm1(
    rotated_orbitals(start['mf'], start['vector'], t), start['mf'].mo_occ))
    for t in (-angle, 0, angle)]
curvature = (trial_energy[0] - 2 * trial_energy[1] + trial_energy[2]) / angle**2
say(f'Start eigenvalue, finite difference: {curvature:.4f} hartree')
assert abs(curvature - start['value']) < 2e-3 + 0.03 * abs(start['value'])

# Force on the leaving methyl against energies of rigid displacements.
start_gradient = start['mf'].nuc_grad_method().kernel()
axis = (cation_xyz[LEAVING] - cation_xyz[0]) / r_eq
slope = axis @ start_gradient[LEAVING:LEAVING + 4].sum(axis=0)
delta = 0.02
shifted = [run_uhf(molecule(set_bond(cation_xyz, LEAVING, r_eq + d), 0, 1),
                   [start['dm']]).e_tot for d in (-delta, delta)]
finite_slope = (shifted[1] - shifted[0]) / (2 * delta)
say(f'Vertical slope, analytic: {slope*EV/ANG:.3f} eV/angstrom')
say(f'Vertical slope, finite difference: {finite_slope*EV/ANG:.3f} eV/angstrom')
assert abs(finite_slope - slope) < 5e-4


def largest_rise(energies):
    energies = np.array(energies)
    return np.max(energies - np.minimum.accumulate(energies))


# Relax the two decisive geometries once, with their C-S lengths held.
energies = np.array([p['E'] for p in path])
rise = largest_rise(energies)
high = int(np.argmax(energies - np.minimum.accumulate(energies))) if rise > 1e-5 else 1
low = int(np.argmin(energies[:high + 1])) if rise > 1e-5 else 0
relaxed = []
for index in (low, high):
    point = path[index]
    gradient = (start_gradient if index == 0 else
                point['mf'].nuc_grad_method().kernel())
    new_xyz = point['xyz'] + relaxation_step(gradient, hessian, point['xyz'])
    for c in CARBONS:
        new_xyz = set_bond(new_xyz, c, bond_length(point['xyz'], c))
    new_energy = run_uhf(molecule(new_xyz, 0, 1), [point['dm']]).e_tot
    relaxed.append(min(point['E'], new_energy))
relaxed_change = relaxed[1] - relaxed[0]
if rise < 1e-5 and slope < 0.002:
    verdict = 'NO BARRIER'
elif rise > 1e-4 and relaxed_change > 1e-4:
    verdict = 'BARRIER'
else:
    verdict = 'UNRESOLVED'
say(f'Largest UHF rise on path: {rise*EV:.4f} eV')
for name, index, energy in (('lower', low, relaxed[0]), ('upper', high, relaxed[1])):
    say(f"Compared {name} R: {bond_length(path[index]['xyz'], LEAVING)*ANG:.3f} A, "
        f"relaxation gain {(path[index]['E']-energy)*EV:.4f} eV")
say(f'Upper minus lower after relaxation: {relaxed_change*EV:.4f} eV')
say('UHF path verdict:', verdict)


def change_in_basis(basis, correlated):
    """Upper minus lower energy at the same two path geometries."""
    result = []
    for index in (low, high):
        point = path[index]
        mol = molecule(point['xyz'], 0, 1, basis)
        cross = gto.intor_cross('int1e_ovlp', mol, point['mol'])
        p = np.linalg.solve(mol.intor('int1e_ovlp'), cross)
        mf = run_uhf(mol, [np.array([p @ d @ p.T for d in point['dm']])])
        extra = mp.UMP2(mf, frozen=8).kernel()[0] if correlated else 0.0
        result.append((mf.e_tot, mf.e_tot + extra))
    return (np.array(result[1]) - np.array(result[0])) * EV


# Sensitivity results.
say(f'Main UHF change, unrelaxed: {(energies[high]-energies[low])*EV:.4f} eV')
if time_allows(13):
    mp2 = np.array([p['E'] + mp.UMP2(p['mf'], frozen=8).kernel()[0] for p in path])
    say('UMP2 path energies/eV:', *[f'{(e-mp2[0])*EV:.4f}' for e in mp2])
    say(f'Largest UMP2 rise on path: {largest_rise(mp2)*EV:.4f} eV')
else:
    say('UMP2 path: not run')
if time_allows(13.5):
    say(f'No-diffuse UHF change, one seed: {change_in_basis(COMPACT, False)[0]:.4f} eV')
else:
    say('No-diffuse change: not run')
if time_allows(14.5):
    h = 0.05 / ANG
    near = []
    for d in (-h, h):
        mf = scf.RHF(molecule(set_bond(cation_xyz, LEAVING, r_eq + d), 1, 0))
        near.append(mf.kernel(dm0=density))
    force_constant = (near[0] + near[1] - 2 * cation_energy) / h**2
    mass = cation_mol.atom_mass_list(isotope_avg=True)
    m1, m2 = mass[:9].sum(), mass[9:].sum()
    reduced = m1 * m2 / (m1 + m2) * const.atomic_mass / const.m_e
    half_quantum = 0.5 * np.sqrt(force_constant / reduced) * EV
    say(f'Half quantum of cation C-S stretch: {half_quantum:.4f} eV')
else:
    say('C-S vibration: not run')
if time_allows(12.5):
    polarized = change_in_basis(POLARIZED, True)
    say(f'Carbon-d UHF change, one seed: {polarized[0]:.4f} eV')
    say(f'Carbon-d UMP2 change, one seed: {polarized[1]:.4f} eV')
else:
    say('Carbon-d basis: not run')
for temperature in (300, 373):
    say(f'Thermal energy at {temperature} K: {const.k*temperature/const.e:.4f} eV')
permittivity, ion_radius = 3.0, 3.0
born = (1 - 1 / permittivity) / (2 * ion_radius / ANG) * EV
say(f'Born inputs: permittivity {permittivity:.1f}, radius {ion_radius:.1f} angstrom')
say(f'Born polarization energy size: {born:.3f} eV')
say('ALL CHECKS PASSED')
```

Running it gives:

```
H2 control, closed eigenvalue: -0.6842 hartree
H2 control, energy lowering: 4.188 eV
Basis functions, main basis: 68
Cation C-S length: 1.8061 angstrom
Cation energy: -513.544699 hartree
Cation largest gradient: 2.6e-04 hartree/bohr
Cation stability eigenvalue: 0.3854 hartree
Cation homolytic limit: 2.962 eV
Far cation minus fragments: -0.0144 eV
Far cation S2: 1.021
Far radical minus fragments: 0.00062 eV
Stretched cation R: 3.306 angstrom
Its closed-shell energy: 3.883 eV
Its closed-shell eigenvalue: -0.1804 hartree
Its lowest energy found: 2.621 eV
Its lowest-solution eigenvalue: 0.1957 hartree
Its lowest-solution S2: 0.950
Radical: R/A, E/eV, eig/Eh, S2, methyl spin, spin radius/A
1.806 0.0000 0.0591 0.750 0.005 4.575
1.906 0.0812 0.0488 0.750 0.005 4.586
2.006 -0.1535 0.1066 0.776 0.608 1.890
2.106 -0.5937 0.1619 0.774 0.716 1.962
2.306 -1.3004 0.2535 0.769 0.848 2.193
Vertical radical minus cation: -2.396 eV
Products minus vertical radical: -2.317 eV
Start eigenvalue, finite difference: 0.0591 hartree
Vertical slope, analytic: 0.067 eV/angstrom
Vertical slope, finite difference: 0.065 eV/angstrom
Largest UHF rise on path: 0.0812 eV
Compared lower R: 1.806 A, relaxation gain 0.0019 eV
Compared upper R: 1.906 A, relaxation gain 0.0016 eV
Upper minus lower after relaxation: 0.0814 eV
UHF path verdict: BARRIER
Main UHF change, unrelaxed: 0.0812 eV
UMP2 path: not run
No-diffuse change: not run
C-S vibration: not run
Carbon-d basis: not run
Thermal energy at 300 K: 0.0259 eV
Thermal energy at 373 K: 0.0321 eV
Born inputs: permittivity 3.0, radius 3.0 angstrom
Born polarization energy size: 1.600 eV
ALL CHECKS PASSED
```
